# Porter-Thomas statistics of thermally broadened Coulomb-blockade peaks: verification in Python

```python
"""Coulomb-blockade peak heights of a chaotic dot with time-reversal symmetry.

Result under test: for widths GL = x^2 and GR = y^2 with x, y independent
Gaussians, alpha = GL*GR/(GL+GR) follows a Porter-Thomas law with mean
gL*gR/(sqrt(gL)+sqrt(gR))^2, which is g/4 for equal mean widths gL = gR = g.
The thermally broadened peak conductance is C_d*alpha/T in atomic units,
C_d = d/(1+sqrt(d))^2, with T the thermal energy and d the level degeneracy.
Energies in the numerical example are in micro-eV, lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import erf, erfc, erfinv

rng = np.random.default_rng(20241)


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


def series_width(left, right):
    return left * right / (left + right)


def porter_thomas_cdf(alpha, mean):
    return erf(np.sqrt(alpha / (2 * mean)))


def largest_cdf_gap(sample, cdf):
    ordered = np.sort(sample)
    n = len(ordered)
    expected = cdf(ordered)
    return max(np.max(np.arange(1, n + 1) / n - expected),
               np.max(expected - np.arange(n) / n))


# ---- Peak height from a numerical solution of the rate equations ----
def rate_conductance(level, edges, n_states, left, right, thermal):
    """edges: pairs (state before, state after) adding one electron."""
    bias = 1e-5 * thermal
    f_left = 1 / (1 + np.exp((level - bias / 2) / thermal))
    f_right = 1 / (1 + np.exp((level + bias / 2) / thermal))
    rates = np.zeros((n_states, n_states))
    for low, high in edges:
        enter = left * f_left + right * f_right
        leave = left * (1 - f_left) + right * (1 - f_right)
        rates[high, low] += enter
        rates[low, low] -= enter
        rates[low, high] += leave
        rates[high, high] -= leave
    rates[-1, :] = 1.0
    rhs = np.zeros(n_states)
    rhs[-1] = 1.0
    prob = np.linalg.solve(rates, rhs)
    current = sum(left * (f_left * prob[low] - (1 - f_left) * prob[high])
                  for low, high in edges)
    return current / bias


def peak_factor(d):
    return d / (1 + np.sqrt(d))**2


cases = [("nondegenerate", [(0, 1)], 2, 1, 0.0),
         ("first electron of pair", [(0, 1), (0, 2)], 3, 2, np.log(2) / 2),
         ("second electron of pair", [(0, 2), (1, 2)], 3, 2, -np.log(2) / 2)]
for name, edges, n_states, d, shift in cases:
    for left, right in [(0.3, 0.3), (0.9, 0.2)]:
        best = minimize_scalar(
            lambda e: -rate_conductance(e, edges, n_states, left, right, 1.0),
            bounds=(-3, 3), method="bounded")
        assert abs(-best.fun / (peak_factor(d) * series_width(left, right))
                   - 1) < 1e-4
        assert abs(best.x - shift) < 2e-3
    show("C from rate equations, " + name,
         -best.fun / series_width(left, right))


# ---- Landauer integral of a Breit-Wigner resonance centred at mu ----
def landauer_peak(left, right, thermal):
    total = left + right

    def integrand(e):
        minus_df = 1 / (4 * thermal * np.cosh(e / (2 * thermal))**2)
        return minus_df * left * right / (e**2 + total**2 / 4)
    marks = [-10 * total, -total, 0, total, 10 * total]
    return quad(integrand, -40 * thermal, 40 * thermal, points=marks,
                limit=400, epsabs=0, epsrel=1e-9)[0] / (2 * np.pi)


narrow = landauer_peak(0.0012, 0.0008, 1.0)
assert abs(narrow / (series_width(0.0012, 0.0008) / 4) - 1) < 1e-3

# ---- Gaussian statement: quadrature for equal and unequal variances ----
for sigma in (0.5, 1.0):
    for q in (0.1, 1.0):
        transform = 2 * quad(lambda x: np.exp(-q / x**2 - x**2 / (2 * sigma**2))
                             / (sigma * np.sqrt(2 * np.pi)), 0, 12 * sigma)[0]
        assert abs(transform - np.exp(-np.sqrt(2 * q) / sigma)) < 1e-7


def survival_by_quadrature(a, g_left, g_right):
    def integrand(x):
        y_squared = a * x**2 / (x**2 - a)
        density = np.exp(-x**2 / (2 * g_left)) / np.sqrt(2 * np.pi * g_left)
        return 2 * density * erfc(np.sqrt(y_squared / (2 * g_right)))
    start = np.sqrt(a)
    return quad(integrand, start, start + 12 * np.sqrt(g_left), limit=200)[0]


def mean_alpha(g_left, g_right):
    return g_left * g_right / (np.sqrt(g_left) + np.sqrt(g_right))**2


for g_right in (1.0, 0.25, 0.04):
    mean = mean_alpha(1.0, g_right)
    for ratio in (0.1, 1.0, 4.0):
        direct = survival_by_quadrature(ratio * mean, 1.0, g_right)
        assert abs(direct - erfc(np.sqrt(ratio / 2))) < 1e-7
show("P(alpha > mean), equal leads, quadrature",
     survival_by_quadrature(0.25, 1.0, 1.0))
show("P(alpha > mean), mean widths 1 and 0.25, quadrature",
     survival_by_quadrature(mean_alpha(1, 0.25), 1.0, 0.25))

# ---- Eigenvectors of random matrices ----
size, count = 40, 4000
matrices = rng.normal(size=(count, size, size))
matrices = matrices + np.swapaxes(matrices, 1, 2)
energies, vectors = np.linalg.eigh(matrices)
x2 = size * vectors[:, 0, size // 2]**2
y2 = size * vectors[:, 1, size // 2]**2
goe_alpha = series_width(x2, y2)
goe_gap = largest_cdf_gap(goe_alpha, lambda a: porter_thomas_cdf(a, 0.25))
# Tolerance allows for sampling noise, of order 1/sqrt(count), and for the
# finite-size correction, which falls as 1/size.
assert goe_gap < 0.035
assert abs(goe_alpha.mean() - 0.25) < 0.02
unequal_alpha = series_width(x2, y2 / 4)
assert largest_cdf_gap(unequal_alpha, lambda a: porter_thomas_cdf(
    a, mean_alpha(1, 0.25))) < 0.035
show("GOE matrix size", size)
show("GOE matrices sampled", count)
show("GOE mean alpha / mean width, sampled", goe_alpha.mean())
show("GOE largest CDF gap from Porter-Thomas", goe_gap)

# Three-component eigenvectors: each component is uniform on [-1, 1], so
# isotropy predicts sqrt(alpha) uniform on [0, 1/2], far from Gaussian.
small = rng.normal(size=(20000, 3, 3))
small_vec = np.linalg.eigh(small + np.swapaxes(small, 1, 2))[1][:, :, 1]
small_z = np.sqrt(series_width(small_vec[:, 0]**2, small_vec[:, 1]**2))
small_gap = largest_cdf_gap(small_z, lambda z: np.clip(2 * z, 0, 1))
assert small_gap < 2 / np.sqrt(20000)
show("3x3 GOE: CDF gap of sqrt(alpha) from uniform law", small_gap)

# Broken time reversal: complex eigenvectors.
complex_m = (rng.normal(size=(2000, size, size))
             + 1j * rng.normal(size=(2000, size, size)))
complex_m = complex_m + np.conj(np.swapaxes(complex_m, 1, 2))
complex_v = np.linalg.eigh(complex_m)[1][:, :, size // 2]
gue_alpha = series_width(size * abs(complex_v[:, 0])**2,
                         size * abs(complex_v[:, 1])**2)
gue_gap = largest_cdf_gap(gue_alpha, lambda a: porter_thomas_cdf(a, 1 / 3))
assert abs(gue_alpha.mean() - 1 / 3) < 0.03
assert gue_gap > 0.1
show("Complex case: mean alpha / mean width, sampled", gue_alpha.mean())
show("Complex case: CDF gap from Porter-Thomas", gue_gap)


# ---- Correlated amplitudes, unit variances and correlation rho ----
def correlated_moments(rho):
    """Mean alpha and <alpha^2>/<alpha>^2; radial moments are 2 and 8."""
    angle = (np.arange(20000) + 0.5) * 2 * np.pi / 20000
    x = np.cos(angle)
    y = rho * np.cos(angle) + np.sqrt(1 - rho**2) * np.sin(angle)
    shape = series_width(x**2, y**2)
    first, second = 2 * np.mean(shape), 8 * np.mean(shape**2)
    return first, second / first**2


assert np.allclose(correlated_moments(0.0), (0.25, 3.0), atol=1e-8)
assert abs(correlated_moments(0.05)[1] - 3 * (1 + 0.05**2)) < 1e-3
assert correlated_moments(0.5)[1] > 3.3
show("<alpha^2>/<alpha>^2, rho = 0", correlated_moments(0.0)[1])
show("<alpha^2>/<alpha>^2, rho = 0.5", correlated_moments(0.5)[1])

# ---- Example: gate-defined GaAs dot, rough typical parameters ----
hartree = const.physical_constants["Hartree energy in eV"][0] * 1e6
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
boltzmann = const.k / const.e * 1e6
diameter, mass, density_cm2 = 250.0, 0.067, 3e11
temperature, mean_width, permittivity = 0.1, 0.5, 12.9
area = np.pi * diameter**2 / 4
thermal = boltzmann * temperature
spacing = 2 * np.pi / (mass * area / bohr_nm**2) * hartree
capacitance = 8 * const.epsilon_0 * permittivity * diameter / 2 * 1e-9
charging = const.e / capacitance * 1e6
electrons = density_cm2 * 1e-14 * area
show("Dot diameter", diameter, "nm")
show("Effective mass", mass, "electron masses")
show("Sheet density", density_cm2, "cm^-2")
show("Relative permittivity", permittivity)
show("Temperature", temperature, "K")
show("Mean width per lead", mean_width, "micro-eV")
show("Electrons in dot", electrons)
show("Thermal energy", thermal, "micro-eV")
show("Mean orbital spacing", spacing, "micro-eV")
show("Charging energy, isolated disc", charging, "micro-eV")
assert 2 * mean_width < 0.2 * thermal and thermal < 0.1 * spacing
assert spacing < charging

to_quantum = 2 * np.pi * peak_factor(2) / thermal
quantum_us = const.e**2 / const.h * 1e6
alpha_bar = mean_alpha(mean_width, mean_width)
mean_peak = to_quantum * alpha_bar
median_ratio = 2 * erfinv(0.5)**2
low_fraction = porter_thomas_cdf(0.1, 1.0)
high_fraction = 1 - porter_thomas_cdf(3.0, 1.0)
assert abs(np.median(goe_alpha) / 0.25 - median_ratio) < 0.06
assert abs(np.mean(goe_alpha < 0.025) - low_fraction) < 0.03
assert abs(np.mean(goe_alpha > 0.75) - high_fraction) < 0.02
show("Mean alpha", alpha_bar, "micro-eV")
show("Mean peak height, spin pair", mean_peak, "e^2/h")
show("Mean peak height, converted", mean_peak * quantum_us, "microsiemens")
show("Median / mean peak height", median_ratio)
show("Median peak height", median_ratio * mean_peak, "e^2/h")
show("Fraction of peaks below 0.1 mean", low_fraction)
show("Fraction of peaks above 3 means", high_fraction)
unequal_bar = mean_alpha(mean_width, mean_width / 4)
show("Unequal leads: weaker mean width", mean_width / 4, "micro-eV")
show("Unequal leads: mean alpha", unequal_bar, "micro-eV")
show("Unequal leads: mean peak height", to_quantum * unequal_bar, "e^2/h")


# ---- Size of neglected effects ----
def broadening_ratio(total_width):
    """Peak height over its narrow-level limit, nondegenerate resonance."""
    angle = (np.arange(1000) + 0.5) * np.pi / 1000 - np.pi / 2
    energy = np.multiply.outer(np.atleast_1d(total_width) / 2, np.tan(angle))
    return np.mean(1 / np.cosh(energy / (2 * thermal))**2, axis=1)


typical_ratio = broadening_ratio(2 * mean_width)[0]
direct_ratio = (landauer_peak(mean_width, mean_width, thermal)
                / (mean_width / 2 / (4 * thermal)))
assert abs(typical_ratio - direct_ratio) < 1e-3
ensemble_ratio = (np.mean(goe_alpha * broadening_ratio(mean_width * (x2 + y2)))
                  / np.mean(goe_alpha))
show("Broadening loss, nondegenerate level, both widths at mean", 100 * (1 - direct_ratio), "%")
show("Broadening loss, nondegenerate level, mean of GOE sample", 100 * (1 - ensemble_ratio), "%")

close = 4 * thermal / spacing
close_fraction = 1 - np.exp(-np.pi * close**2 / 4)
gaps = np.diff(energies[:, 15:26], axis=1)
gaps = gaps / gaps.mean(axis=0)
# The Wigner surmise is itself approximate by a few percent at small spacing.
assert abs(np.mean(gaps < close) - close_fraction) < 0.006
show("Chance that a given neighbour lies within 4 kT", close_fraction)
show("Thermal / charging energy", thermal / charging)

fermi_k = np.sqrt(2 * np.pi * density_cm2 * 1e-14)
phase = fermi_k * diameter
directions = (np.arange(4000) + 0.5) * 2 * np.pi / 4000
plane_wave_corr = np.mean(np.cos(phase * np.cos(directions)))
envelope = np.sqrt(2 / (np.pi * phase))
assert abs(plane_wave_corr) <= envelope
corr_mean, corr_ratio = correlated_moments(envelope)
show("Fermi wave number times lead distance", phase)
show("Bulk orbital correlation at lead distance, plane-wave envelope", envelope)
show("Mean height change at that correlation", 100 * (corr_mean / 0.25 - 1), "%")
show("<alpha^2>/<alpha>^2 at that correlation", corr_ratio)
show("Thermal energy / spacing at 4.2 K", boltzmann * 4.2 / spacing)

print("finished without a failed check")
```

Printed output:

```
C from rate equations, nondegenerate: 0.25
C from rate equations, first electron of pair: 0.34315
C from rate equations, second electron of pair: 0.34315
P(alpha > mean), equal leads, quadrature: 0.31731
P(alpha > mean), mean widths 1 and 0.25, quadrature: 0.31731
GOE matrix size: 40
GOE matrices sampled: 4000
GOE mean alpha / mean width, sampled: 0.25071
GOE largest CDF gap from Porter-Thomas: 0.02373
3x3 GOE: CDF gap of sqrt(alpha) from uniform law: 0.0052866
Complex case: mean alpha / mean width, sampled: 0.32686
Complex case: CDF gap from Porter-Thomas: 0.20926
<alpha^2>/<alpha>^2, rho = 0: 3
<alpha^2>/<alpha>^2, rho = 0.5: 3.4516
Dot diameter: 250 nm
Effective mass: 0.067 electron masses
Sheet density: 3e+11 cm^-2
Relative permittivity: 12.9
Temperature: 0.1 K
Mean width per lead: 0.5 micro-eV
Electrons in dot: 147.26
Thermal energy: 8.6173 micro-eV
Mean orbital spacing: 145.58 micro-eV
Charging energy, isolated disc: 1402.7 micro-eV
Mean alpha: 0.125 micro-eV
Mean peak height, spin pair: 0.031275 e^2/h
Mean peak height, converted: 1.2116 microsiemens
Median / mean peak height: 0.45494
Median peak height: 0.014228 e^2/h
Fraction of peaks below 0.1 mean: 0.24817
Fraction of peaks above 3 means: 0.083265
Unequal leads: weaker mean width: 0.125 micro-eV
Unequal leads: mean alpha: 0.055556 micro-eV
Unequal leads: mean peak height: 0.0139 e^2/h
Broadening loss, nondegenerate level, both widths at mean: 3.067 %
Broadening loss, nondegenerate level, mean of GOE sample: 5.4189 %
Chance that a given neighbour lies within 4 kT: 0.043078
Thermal / charging energy: 0.0061433
Fermi wave number times lead distance: 34.323
Bulk orbital correlation at lead distance, plane-wave envelope: 0.13619
Mean height change at that correlation: 1.3954 %
<alpha^2>/<alpha>^2 at that correlation: 3.0536
Thermal energy / spacing at 4.2 K: 2.4862
finished without a failed check
```
